# Phonon transmission law from the temperature dependence of thermal conductance

## Problem

Two phonon baths at temperatures $T\pm\Delta T/2$ are joined by a conductor through which phonons pass elastically. For $\Delta T\to0$ its thermal conductance is

$$G(T)=\frac{1}{2\pi}\int_0^\infty \hbar\omega\,\mathcal T(\omega)\,\frac{\partial n}{\partial T}\,d\omega ,\qquad n=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

Here $\omega$ is angular frequency and $\mathcal T$ is the transmission summed over all channels, so it may exceed one. Assume $\mathcal T(\omega)=A\omega^s$ at all thermally active frequencies, with $s$ and $A$ unknown.

(a) Find the power of $T$ that $G$ follows and the values of $s$ for which the answer holds. How does a log-log plot of $G$ give $s$?

(b) Evaluate the numerical factor in $G$ and solve for $A$.

(c) The data below are synthetic. They describe a short neck of cubic SiC between two large crystals, with independent random errors of 1% in each $G$. Find $s$ and $A$ with their errors. At which frequency is $\mathcal T$ best known?

| $T$ (K) | $G$ (nW/K) |
|---|---|
| 6.0 | 17.73 |
| 7.0 | 28.45 |
| 8.5 | 50.78 |
| 10.0 | 82.68 |
| 12.0 | 144.1 |
| 14.0 | 222.5 |
| 17.0 | 400.7 |
| 20.0 | 648.0 |

(d) The neck is round, its axis lies along [001], and every phonon that enters it passes. Find its diameter, using rough elastic constants $c_{11},c_{12},c_{44}=390,140,250$ GPa and density 3.2 g/cm³. What do the neglected effects do to the answer?

## Hints

1. Change the variable to $x=\hbar\omega/k_BT$. All temperature dependence then leaves the integral. Examine the integrand near $x=0$.
2. Write the Bose function as a geometric series and differentiate it before integrating.
3. Fit a straight line to $\ln G$ against $\ln T$, with the origin at the mean of $\ln T$. The height and slope of the line then have independent errors.
4. For (d), equate the heat carried through an opening by bulk phonons to the channel formula, frequency by frequency.

## Solution

### (a) The exponent

Since $\partial x/\partial T=-x/T$ and $dn/dx=-e^x/(e^x-1)^2$,

$$\frac{\partial n}{\partial T}=\frac{x}{T}W(x),\qquad W(x)=\frac{e^x}{(e^x-1)^2}.$$

The two minus signs cancel: heating a bath raises every occupation. Substitute $\hbar\omega=k_BTx$, $\omega^s=(k_BT/\hbar)^sx^s$ and $d\omega=(k_BT/\hbar)\,dx$:

$$G=\frac{1}{2\pi}\int_0^\infty (k_BTx)\,A\left(\frac{k_BT}{\hbar}\right)^{s}x^s\,\frac{x}{T}W(x)\,\frac{k_BT}{\hbar}\,dx .$$

The factor $T$ from the phonon energy cancels the $1/T$ from the derivative. This leaves

$$G=\frac{k_BA}{2\pi}\left(\frac{k_BT}{\hbar}\right)^{s+1}F(s),\qquad F(s)=\int_0^\infty x^{s+2}W(x)\,dx .$$

Thus $G\propto T^{s+1}$. One power of $T$ comes from the width of the thermal window, and $s$ powers come from the transmission inside it. The slope gives

$$s=\frac{d\ln G}{d\ln T}-1 .$$

At large $x$ the integrand falls as $x^{s+2}e^{-x}$. At small $x$, $W\simeq1/x^2$ and the integrand behaves as $x^s$, so the integral converges for $s>-1$. At $s=-1$ it diverges logarithmically.

A conductor with a finite number of channels limits the law further, because $\mathcal T$ cannot exceed that number. A law with $s>0$ must therefore end at high frequency, and one with $-1<s<0$ must end at low frequency. A high-frequency end is harmless if it lies well above the thermal window. A low-frequency end at $x=x_c\ll1$ changes $G$ by a relative amount of order $x_c^{s+1}$, which must be small. For $s$ near $-1$ this requires an extremely low $x_c$.

### (b) The amplitude

For $x>0$, $1/(e^x-1)=\sum_{m\ge1}e^{-mx}$. Differentiating both sides and changing the sign gives

$$W(x)=\sum_{m=1}^\infty m\,e^{-mx}.$$

All terms are positive, so the sum and integral may be exchanged. With $u=mx$,

$$\int_0^\infty x^{s+2}\,m\,e^{-mx}dx=\frac{m}{m^{s+3}}\int_0^\infty u^{s+2}e^{-u}du=\frac{\Gamma(s+3)}{m^{s+2}} .$$

The sum over $m$ is a zeta function, convergent for $s+2>1$, which is the condition already found:

$$F(s)=\Gamma(s+3)\,\zeta(s+2).$$

Therefore

$$A=\frac{2\pi G}{k_B\,(k_BT/\hbar)^{s+1}\,\Gamma(s+3)\,\zeta(s+2)} .$$

For one perfectly open channel, $s=0$ and $A=1$. Then $F(0)=2\cdot\pi^2/6=\pi^2/3$, and with $2\pi\hbar=h$,

$$G=\frac{k_B^2T}{2\pi\hbar}\,\frac{\pi^2}{3}=\frac{\pi^2k_B^2T}{3h},$$

or 0.9464 pW/K² times $T$, the quantum of thermal conductance. The general formula was also tested against a numerical temperature derivative of the heat current, for six exponents from $-0.5$ to 3.7 at 3 K and 17 K. The largest relative difference was $2.9\times10^{-6}$.

Since $\mathcal T$ is a pure number, $A$ has the unit (time)$^s$. If ordinary frequency $f=\omega/2\pi$ is used, $A\omega^s=(2\pi)^sA\,f^s$, so the coefficient changes by $(2\pi)^s$.

### (c) The data

**Exponent.** Let $T_g$ be the geometric mean of the $N=8$ temperatures, 10.93 K, and let $y_i=\ln(T_i/T_g)$, so that $\sum y_i=0$. The least-squares slope is

$$p=\frac{\sum_i y_i\ln G_i}{\sum_i y_i^2}=2.9845 .$$

Each $\ln G_i$ has standard error $\sigma=0.01$, so $p$ has variance $\sigma^2\sum y_i^2/(\sum y_i^2)^2=\sigma^2/\sum y_i^2$. The table gives $\sum y_i^2=1.26$, hence

$$s=1.9845\pm0.0089 .$$

This lies 1.7 standard errors below 2.

**Amplitude with $s$ free.** The fitted line at $T_g$ has the height $G_g=107.35$ nW/K, where $k_BT_g/\hbar=1.4312$ rad/ps. One factor of $k_BT_g/\hbar$ is kept in s$^{-1}$ to give $G$ its unit, and the other $s$ factors are in rad/ps:

$$\frac{2\pi G_g}{k_B(k_BT_g/\hbar)}=\frac{6.745\times10^{-7}}{(1.3806\times10^{-23})(1.4312\times10^{12})}=3.413\times10^4 .$$

With $F(1.9845)=25.40$,

$$A=\frac{3.413\times10^4}{(1.4312)^{1.9845}\times25.40}=660\ \text{ps}^{s}.$$

**Error of the transmission.** Insert the formula for $A$ into $\mathcal T=A\omega^s$:

$$\ln\mathcal T(\omega)=\ln\frac{2\pi\hbar G_g}{k_B^2T_g}+s\ln\frac{\hbar\omega}{k_BT_g}-\ln F(s).$$

Because $\ln G_g$ is the mean of the $\ln G_i$ and $\sum y_i=0$, the errors of $G_g$ and $s$ are uncorrelated. To first order in the error of $s$,

$$\operatorname{var}\ln\mathcal T=\frac{\sigma^2}{N}+\left[\ln\frac{\hbar\omega}{k_BT_g}-L\right]^2\sigma_s^2,\qquad L=\frac{d\ln F}{ds}.$$

Differentiating $x^{s+2}$ under the integral gives a factor $\ln x$, while differentiating the closed form gives a digamma function $\psi$. Thus

$$L=\frac{\int_0^\infty x^{s+2}W\ln x\,dx}{\int_0^\infty x^{s+2}W\,dx}=\psi(s+3)+\frac{\zeta'(s+2)}{\zeta(s+2)} .$$

So $L$ is the mean of $\ln x$ over the phonons that carry the heat. For $s=2$, $L=1.442$ and $e^L=4.23$. The transmission is best known where the bracket vanishes:

$$\omega=4.231\times1.4312\ \text{rad/ps}=6.06\ \text{rad/ps}.$$

There $\mathcal T\approx2.35\times10^4$ with an error of $1\%/\sqrt8=0.35\%$.

The coefficient $A$ is numerically the transmission at $\omega=1$ rad/ps, below the centre of the window. The bracket is then $-0.358-1.442=-1.80$, and the relative error of $A$ is

$$\sqrt{(0.0035)^2+(1.80\times0.0089)^2}=1.6\% .$$

In SI units the same fit would be quoted at 1 rad/s, twelve decades lower. The standard error of $\ln A$ would become 0.26, although the fitted curve in the measured range is unchanged. When $s$ is uncertain, a frequency unit near the thermal frequency is therefore the sensible choice. In 20,000 simulated data sets, the scatter of $\ln\mathcal T$ at 1 rad/s, 1 rad/ps and 6.06 rad/ps agreed with the variance formula within 3%.

**Amplitude with $s=2$.** Part (d) shows that elastic waves crossing a wide opening give $s=2$, which the data allow. Fixing this value removes the slope error. With $F(2)=\Gamma(5)\zeta(4)=25.98$,

$$A=\frac{3.413\times10^4}{(1.4312)^2\times25.98}=641.6\pm2.3\ \text{ps}^2=6.42\times10^{-22}\ \text{s}^2 .$$

The value used to make the data was 640.8 ps². Omitting $F(2)$ would give 16,665 ps², too large by a factor of 26.

### (d) The neck

**Transmission of an opening.** Let the opening have area $S$ and normal $z$. Phonons of branch $j$ moving forward from one bath carry the heat current

$$J=S\sum_j\int_{v_z>0}\frac{d^3q}{(2\pi)^3}\,v_z\,\hbar\omega_j\,n(\omega_j),$$

where $v_z=\partial\omega_j/\partial q_z$. The channel formula for the same current is $J=(1/2\pi)\int\hbar\omega\,\mathcal T\,n\,d\omega$. Equating the two at each frequency gives

$$\mathcal T(\omega)=2\pi S\sum_j\int_{v_z>0}\frac{d^3q}{(2\pi)^3}\,v_z\,\delta(\omega-\omega_j).$$

For elastic waves $\omega_j=c_jq$, where $c_j$ depends on direction alone, as does $v_z$. The radial integral is $\int q^2\delta(\omega-c_jq)\,dq=\omega^2/c_j^3$, so

$$\mathcal T=\frac{S K\omega^2}{4\pi},\qquad K=\frac1\pi\sum_j\int_{v_z>0}\frac{v_z}{c_j^3}\,d\Omega .$$

This confirms $s=2$. In an isotropic solid $v_z=c_j\cos\theta$, and the integral of $\cos\theta$ over a hemisphere is $\pi$. Then $K=\sum_j1/c_j^2$.

**The constant $K$.** In a cubic crystal, $\rho\omega^2$ are the eigenvalues of the Christoffel matrix

$$D_{ii}=c_{44}q^2+(c_{11}-c_{44})q_i^2,\qquad D_{ij}=(c_{12}+c_{44})q_iq_j\quad(i\ne j).$$

For a normalized eigenvector $\mathbf e$, differentiating $\rho\omega^2=\mathbf e\cdot D\mathbf e$ gives $v_z=\mathbf e\cdot(\partial D/\partial q_z)\mathbf e/(2\rho\omega)$. The derivatives of $\mathbf e$ drop out because its length is fixed. Integration over directions gives $K=0.04101$ ps²/nm². Refining the angular mesh from 60 to 120 points per angle changed this by $-0.001\%$. A separate count of forward waves at each in-plane wavevector gave the same value to the digits shown.

**Diameter.** With $S=\pi d^2/4$, $A=SK/4\pi=d^2K/16$, and

$$d=4\sqrt{\frac AK}=4\sqrt{\frac{641.6}{0.04101}}\ \text{nm}=500.3\pm0.9\ \text{nm}.$$

The relative error of $d$ is half that of $A$, with $K$ held fixed. The rough elastic constants add a larger uncertainty: a 3% change in $c_{11}$ alone moves $d$ by about 7 nm, and the same change in $c_{44}$ or $c_{12}$ moves it by 2 to 2.5 nm. The data were made for 500 nm. Replacing the crystal by an isotropic average with

$$c_L^2=\frac{3c_{11}+2c_{12}+4c_{44}}{5\rho},\qquad c_T^2=\frac{c_{11}-c_{12}+3c_{44}}{5\rho}$$

lowers $K$ by 6% and would raise the inferred diameter by 3%. Anisotropy therefore matters more here than the random error.

**Neglected effects.** Each effect was added to noiseless data, which were then analysed with the simple law. The shift in $s$ is that of the fitted slope, and the shift in $A$ is found with $s$ fixed at 2. A positive shift in $A$ means that the simple analysis overestimates it.

- *Lattice dispersion.* Take $\omega=\omega_m\sin(qa/2)$, with $c=\omega_ma/2$ and $r=\omega/\omega_m$. The mode count grows as $q^2$, so $\mathcal T$ gains the factor $(\arcsin r/r)^2\simeq1+r^2/3$. With a rough zone edge of 8 THz for all branches, the shifts are $+0.020$ in $s$ and $+1.1\%$ in $A$.
- *Walls of the neck.* Scalar waves between free walls in a rectangle of perimeter $P$ correspond to points in a quarter-plane, including its axes. Each point stands for a cell of area $\pi^2/S$, and the cells of the axis points lie half outside the quarter-plane. The count therefore exceeds the area term $Sq^2/4\pi$ by half the number of axis points. That number is $Pq/2\pi$, so the excess is $Pq/4\pi$. Carried over to a disc, the relative addition is $P/(Sq)=4c/(d\omega)$. Using $c=\sqrt{3/K}=8.55$ km/s, the shifts are $-0.014$ in $s$ and $+1.4\%$ in $A$. This count holds for a neck long enough to act as a guide. For scalar waves through a thin opening in a free wall the addition is about half as large, with shifts near $-0.007$ and $+0.7\%$. Elastic waves at a free surface have a different coefficient again, so these numbers give only the scale.
- *Finite temperature difference.* For $\Delta T=0.5$ K the shifts are $-0.001$ and $+0.07\%$. Variation 2 derives this correction.
- *Spreading resistance.* Diffusive flow in the crystals towards a disc adds the classical resistance $1/(\kappa d)$ for both sides together. For heat capacity $C_j$ per volume and a common free path $\Lambda$, $\kappa=\sum_jC_jc_j\Lambda/3$ and $G=S\sum_jC_jc_j/4$ in the isotropic estimate. The relative correction is $G/(\kappa d)=3\pi d/(16\Lambda)$. For a rough $\Lambda=100$ µm this classical estimate lowers $A$ by 0.3%. The actual effect is nearer 0.2%, because the flow within a free path of the disc is not diffusive. With $\Lambda$ constant, $s$ does not move.

With these rough inputs the shifts in $s$ nearly cancel, adding to about $+0.005$. Those in $A$ add to about $+2\%$, or 5 to 6 nm in diameter, which is several times the random error. The sums depend on the inputs: a zone edge of 11 THz would change the total shift in $s$ to about $-0.005$, with $A$ still overestimated by nearly 2%. The thin-opening wall term would instead give about $+0.012$ in $s$ and $+1.5\%$ in $A$ at 8 THz. An exponent close to 2 therefore does not guarantee an equally accurate amplitude.

**Comparison with real necks.** A width of 500 nm is within reach of nanofabrication, and the wavelength at the best-known frequency is about 9 nm, small enough for the bulk mode count. The assumption most exposed in a real device is that every phonon passes. If roughness reflected 10% of the phonons at all frequencies, $A$ would fall by 10% and the inferred diameter by 5%, with $s$ unchanged. A long beam with diffusely scattering walls departs much further. With a free path equal to $d$, the conductance of a beam of length $\ell\gg d$, relative to the ballistic opening, is $(\kappa S/\ell)/G=4d/(3\ell)$, or 0.13 for $\ell=5$ µm. This is the long-beam limit; at this length the resistance of the ends lowers the ratio to about 0.11. The ballistic formula would then return about 165 nm instead of 500 nm, again with $s=2$. These figures are for an isotropic solid. In a [001] beam with the elastic constants above, phonon focusing along the axis raises the ratio at this length to about 0.14 and the inferred diameter to about 190 nm. The exponent alone cannot distinguish these cases; length and surface quality must be known separately.

## Variation 1: a ripple hidden in the power law

*Suppose $\mathcal T=A\omega^2[1+\varepsilon\cos(b\ln(\omega/\omega_0))]$. How visible is the ripple in $G$?*

The cosine is the real part of $(\omega/\omega_0)^{ib}$, so the integral of part (b) applies with $s=2+ib$. Relative to the smooth conductance $G_0$,

$$\frac{G}{G_0}=1+\varepsilon\,\mathrm{Re}\left[\left(\frac{k_BT}{\hbar\omega_0}\right)^{ib}\frac{F(2+ib)}{F(2)}\right].$$

The ripple is reduced by $|F(2+ib)|/F(2)$. For $b=6$, one period spans a factor $e^{2\pi/6}=2.85$ in frequency and the reduction factor is 0.035. A 30% ripple in $\mathcal T$ appears as 1.0% in $G$, about the size of the random error of one data point. The measured power law therefore establishes a smoothed transmission, not its fine structure.

No such ripple is wholly invisible to perfect data. The gamma function has no zeros, and $\zeta(z)$ has none for $\mathrm{Re}\,z>1$, where it equals a convergent product of nonzero factors over the primes.

## Variation 2: power measured instead of conductance

*One bath is at $T$ and the other is so cold that its emission is negligible. How does the power give $s$ and $A$?*

The undifferentiated Bose function now enters:

$$J=\frac{\hbar A}{2\pi}\left(\frac{k_BT}{\hbar}\right)^{s+2}\int_0^\infty\frac{x^{s+1}}{e^x-1}dx=\frac{\hbar A}{2\pi}\left(\frac{k_BT}{\hbar}\right)^{s+2}\Gamma(s+2)\,\zeta(s+2).$$

The last step uses $\int x^{s+1}e^{-mx}dx=\Gamma(s+2)/m^{s+2}$. Now $s$ is the log-log slope minus two, and $A$ follows by division. Differentiating $J$ produces the factor $s+2$, and $(s+2)\Gamma(s+2)=\Gamma(s+3)$ restores the conductance formula.

For $s=2$, $J\propto T^4$. With baths at $T\pm\delta$ and $\delta=\Delta T/2$, the measured ratio of power to $\Delta T$, relative to the true $G$, is

$$\frac{(T+\delta)^4-(T-\delta)^4}{4T^3(2\delta)}=\frac{8T^3\delta+8T\delta^3}{8T^3\delta}=1+\left(\frac{\Delta T}{2T}\right)^2 .$$

At 6 K with $\Delta T=0.5$ K the excess is 0.17%. It is smaller at higher temperature, so a fixed $\Delta T$ slightly lowers the fitted exponent, as found in part (d).

## Computed values

```
largest relative error of closed form: 2.9e-06
conductance quantum / T: 0.9464 pW/K^2
F(2) = Gamma(5) zeta(4): 25.9758
ripple b: 6.0, damping factor in G: 0.0347
30 % transmission ripple seen in G as: 1.04 %
SiC c11, c12, c44 (rough): 390, 140, 250 GPa
SiC density (rough): 3.2 g/cm^3
K, 120 mesh: 0.041013 ps^2/nm^2
K shift, 60 to 120 mesh: -0.0010 %
K by counting waves: 0.041013 ps^2/nm^2
K, isotropic average: 0.038531 ps^2/nm^2
isotropic K relative to full K: -6.05 %
mean speed sqrt(3/K): 8.553 km/s
neck diameter: 500 nm, area: 196350 nm^2
A used to make the data: 640.83 ps^2
random error of each G: 1.0 %
data T =  6.0 K, G = 17.73 nW/K
data T =  7.0 K, G = 28.45 nW/K
data T =  8.5 K, G = 50.78 nW/K
data T = 10.0 K, G = 82.68 nW/K
data T = 12.0 K, G = 144.1 nW/K
data T = 14.0 K, G = 222.5 nW/K
data T = 17.0 K, G = 400.7 nW/K
data T = 20.0 K, G = 648 nW/K
geometric mean temperature: 10.9316 K
kB T/hbar there: 1.4312 rad/ps
fitted G there: 107.346 nW/K
log-log slope: 2.9845
s: 1.9845 +- 0.0089
F at fitted s: 25.4016
A, s free: 659.73 ps^s
its random error: 1.64 %
log error of A if quoted at 1 rad/s: 0.262
A, s = 2: 641.57 ps^2
same in SI: 6.4157e-22 s^2
its random error: 0.35 %
A if F is left out, s = 2: 16665 ps^2
diameter from A: 500.29 +- 0.88 nm
L: 1.4424, exp(L): 4.2310
best-known frequency: 6.055 rad/ps
fitted transmission there: 23524
its random error: 0.35 %
wavelength there: 8.87 nm
rough zone edge: 8 THz, free path: 100 um
temperature difference: 0.5 K
dispersion: shift of s +0.0197, of A at s = 2 +1.08 %
perimeter: shift of s -0.0137, of A at s = 2 +1.43 %
finite dT: shift of s -0.0012, of A at s = 2 +0.07 %
spreading: shift of s +0.0000, of A at s = 2 -0.29 %
```
